\section*{Spin injection through a contact and the conductivity mismatch}

\section{What dimensions and symmetry fix}

A ferromagnet F fills $x<0$ and a nonmagnetic semiconductor N fills $x>0$. They meet in a thin contact at $x=0$, and a steady electron current density $J$ flows through it. Let $J_\uparrow$ and $J_\downarrow$ be the parts carried by the two spin directions, and $J_S=J_\uparrow-J_\downarrow$. The spin-injection efficiency is the current polarization at the contact, on the semiconductor side:
\begin{equation}
P_J=\frac{J_S(0^+)}{J}.
\end{equation}

In linear response $J_S$ is proportional to $J$, so $P_J$ depends on material and contact parameters alone. These are the conductivities $\sigma_F,\sigma_N$, the contact conductance per area $G$ (all summed over spin), the spin diffusion lengths $\lambda_F,\lambda_N$, and the spin polarizations $P_F$ of $\sigma_F$ and $P_c$ of $G$. If $x$ is measured in each layer in units of that layer's own $\lambda$, a diffusive current law contains $\sigma$ and $\lambda$ only as $\sigma/\lambda$. Three area resistances remain, $\lambda_F/\sigma_F$, $\lambda_N/\sigma_N$ and $1/G$. Since $P_J$ is a pure number, it can depend on them only through their ratios, besides its dependence on $P_F$ and $P_c$.

Exchanging the labels $\uparrow$ and $\downarrow$ reverses $P_F$, $P_c$ and $P_J$ together. Hence $P_J$ is odd under the joint reversal of $P_F$ and $P_c$, and it vanishes when both are zero. The ratios and the symmetry leave open how much weight each polarization receives. That takes the diffusion problem.

\section{Two channels in the bulk}

We use units with $e=\hbar=1$ and count $J$ as a particle current, positive from F to N. The electric current has the opposite sign, which cancels in $P_J$. Spins are collinear, the layers are locally neutral, their thicknesses and spin diffusion lengths are much longer than the mean free path, and the response is linear. Each spin has an electrochemical potential $\mu_s$, and
\begin{equation}
J_s=-\sigma_s\mu_s',\qquad J_\uparrow'=-w\Delta,\qquad J_\downarrow'=+w\Delta,\qquad \Delta=\mu_\uparrow-\mu_\downarrow .
\label{laws}
\end{equation}
Spin flips carry electrons from the higher to the lower potential, so $w>0$ and the up current shrinks where $\Delta>0$. Adding the two balance equations gives $J'=0$.

From the first law, $\Delta'=-J_\uparrow/\sigma_\uparrow+J_\downarrow/\sigma_\downarrow$. Differentiating once more and inserting the balance equations,
\begin{equation}
\Delta''=w\left(\frac1{\sigma_\uparrow}+\frac1{\sigma_\downarrow}\right)\Delta=\frac{\Delta}{\lambda^2},\qquad
\lambda^2=\frac{\sigma_\uparrow\sigma_\downarrow}{w(\sigma_\uparrow+\sigma_\downarrow)} .
\label{diff}
\end{equation}

Next we express $J_S$ through $J$ and $\Delta'$. Write $J_{\uparrow,\downarrow}=(J\pm J_S)/2$ and $\sigma_{\uparrow,\downarrow}=\sigma(1\pm P)/2$. Then
\begin{align}
\Delta'&=-\frac{J+J_S}{\sigma(1+P)}+\frac{J-J_S}{\sigma(1-P)}\nonumber\\
&=\frac{-(J+J_S)(1-P)+(J-J_S)(1+P)}{\sigma(1-P^2)}
=\frac{2(PJ-J_S)}{\sigma(1-P^2)},
\end{align}
because in the numerator the terms $\mp J$ cancel, the terms $PJ$ add to $2PJ$, the terms $-J_S$ add to $-2J_S$, and the terms $\pm PJ_S$ cancel. Solving for $J_S$,
\begin{equation}
J_S=PJ-\tfrac12\sigma(1-P^2)\,\Delta' .
\label{js}
\end{equation}
The first term is the spin current deep in the bulk, where $\Delta'=0$. The second is the spin current driven by a gradient of the splitting $\Delta$.

\section{The splitting on each side}

Let both layers be much longer than their spin diffusion lengths. The solutions of (\ref{diff}) that decay away from the contact are
\begin{equation}
\Delta=\Delta_F\,e^{x/\lambda_F}\ (x<0),\qquad \Delta=\Delta_N\,e^{-x/\lambda_N}\ (x>0),
\end{equation}
with slopes $\Delta_F/\lambda_F$ and $-\Delta_N/\lambda_N$ at the contact. Define the spin resistances
\begin{equation}
r_F=\frac{\lambda_F}{\sigma_F(1-P_F^2)},\qquad r_N=\frac{\lambda_N}{\sigma_N}.
\end{equation}
Equation (\ref{js}), with $P=P_F$ on the left and $P=0$ on the right, becomes
\begin{equation}
J_S(0^-)=P_FJ-\frac{\Delta_F}{2r_F},\qquad J_S(0^+)=\frac{\Delta_N}{2r_N}.
\label{sides}
\end{equation}
We assume that the contact flips no spins. Each $J_s$ is then continuous across it, so both expressions equal one value $J_S$, and
\begin{equation}
\Delta_F=2r_F(P_FJ-J_S),\qquad \Delta_N=2r_NJ_S .
\label{deltas}
\end{equation}

These two relations already show the difficulty. A spin current into N needs a splitting $\Delta_N$ proportional to $r_N$. For $J_S$ between $0$ and $P_FJ$, the ferromagnet supplies at most $2r_FP_FJ$, and it reaches this value when it injects no spin current. If $\Delta$ is continuous and $r_F\ll r_N$, the injected polarization must be small. A useful contact has to let $\Delta$ jump.

\section{The contact and the efficiency}

In linear response the contact obeys $J_s=G_s[\mu_s(0^-)-\mu_s(0^+)]$, with $G_{\uparrow,\downarrow}=G(1\pm P_c)/2$. Dividing by $G_s$ and subtracting the down equation from the up equation,
\begin{align}
\Delta_F-\Delta_N&=\frac{J+J_S}{G(1+P_c)}-\frac{J-J_S}{G(1-P_c)}\nonumber\\
&=\frac{(J+J_S)(1-P_c)-(J-J_S)(1+P_c)}{G(1-P_c^2)}
=2r_c(J_S-P_cJ),
\label{jump}
\end{align}
where
\begin{equation}
r_c=\frac{1}{G(1-P_c^2)} .
\end{equation}
The ordinary charge resistance of the contact is $1/G=(1-P_c^2)\,r_c$, which is smaller than $r_c$ when the contact is selective.

Inserting (\ref{deltas}) into (\ref{jump}) and dividing by 2,
\begin{equation}
r_F(P_FJ-J_S)-r_NJ_S=r_c(J_S-P_cJ).
\end{equation}
Moving the terms with $J_S$ to one side gives $(r_F+r_c+r_N)J_S=(P_Fr_F+P_cr_c)J$, and therefore
\begin{equation}
\boxed{\,P_J=\frac{P_Fr_F+P_cr_c}{r_F+r_c+r_N}\,}
\label{main}
\end{equation}
This is the mean of the three polarizations $P_F$, $P_c$ and $0$ of ferromagnet, contact and semiconductor, weighted by their spin resistances. It depends on ratios of resistances and is odd under joint reversal of $P_F$ and $P_c$, as required. A spin resistance much larger than the other two dominates the mean.

\section{Mismatch, and when a contact resolves it}

Without contact resistance,
\begin{equation}
P_0=\frac{P_Fr_F}{r_F+r_N}\approx P_F\frac{r_F}{r_N}\qquad(r_F\ll r_N).
\end{equation}
This is the conductivity mismatch. The quantities to compare are the spin resistances, so the diffusion lengths matter as well as the conductivities.

To see what the contact adds, subtract $P_0$ from (\ref{main}). With $R=r_F+r_N$ and $P_Fr_F=P_0R$,
\begin{equation}
P_J-P_0=\frac{P_0R+P_cr_c-P_0(R+r_c)}{R+r_c}=(P_c-P_0)\frac{r_c}{R+r_c}.
\label{gain}
\end{equation}
The factor $r_c/(R+r_c)$ rises steadily from 0 to 1, so $P_J$ moves steadily from $P_0$ to $P_c$. For $0<P_c<P_0$, contact resistance lowers $P_J$ towards $P_c$. Three other cases deserve a closer look, with $P_F>0$.

\emph{Selective contact, $P_c>P_0$.} Contact resistance raises $P_J$. To reach a target $p$ with $P_0<p<P_c$, require $P_Fr_F+P_cr_c\ge p(R+r_c)$. Collecting $r_c$ and dividing by the positive number $P_c-p$,
\begin{equation}
r_c\ge\frac{p(r_F+r_N)-P_Fr_F}{P_c-p}.
\label{thr}
\end{equation}
For $r_F\ll r_N$, and $P_c$ not itself tiny, $p=P_c/2$ requires $r_c\approx r_N$, and $p=0.9P_c$ requires $r_c\approx 9r_N$. The mismatch is resolved when $r_c$ is at least comparable with $r_N$, and the efficiency is then set by $P_c$, no longer by $P_F$. This is a statement about $P_J$ at a given current. At a given voltage $V$ across the contact, $J\approx GV$ and $\Delta_N\approx 2P_cVr_N/[(1-P_c^2)(r_c+r_N)]$, which falls as $1/r_c$ for $r_c\gg r_N$. A contact much more resistive than $r_N$ gains little efficiency and loses spin splitting.

\emph{Nonselective contact, $P_c=0$.} Here $P_J=P_Fr_F/(r_F+r_c+r_N)$, which falls as $r_c$ grows. The contact adds resistance for both spins alike and makes the injection worse. At $r_c=r_N\gg r_F$ the efficiency is half of $P_0$.

\emph{Opposite selectivity, $P_c<0$.} $P_J$ first falls, passes zero at $r_c=P_Fr_F/|P_c|$, and then approaches the negative value $P_c$. If $r_F$ is negligible, $P_J\approx P_cr_c/(r_c+r_N)$, so the condition for a large magnitude is again $r_c\gtrsim r_N$.

In terms of charge resistance, $r_c=r_N$ means $1/G=(1-P_c^2)r_N$. A contact that passes one spin only, $|P_c|\to1$ at fixed $G$, has $r_c\to\infty$ and gives $P_J\to P_c$ whatever its charge resistance. The more selective the contact, the less charge resistance it needs. For a contact of low charge resistance the limit is approached late, since $r_c\gtrsim r_N$ requires $1-P_c^2\lesssim 1/(Gr_N)$. With $Gr_N=2.5\times10^4$ and negligible $r_F$, even $P_c=0.99$ gives only $P_J\approx0.002$.

\section{Worked example}

With $e=\hbar=1$, conductivities are in \AA$^{-1}$, area resistances in \AA$^2$ and current densities in eV/\AA$^2$. We take round model parameters: $\sigma_F=4$~\AA$^{-1}$, $P_F=0.5$, $\lambda_F=100$~\AA; $\sigma_N=4\times10^{-4}$~\AA$^{-1}$, $\lambda_N=10^4$~\AA; $P_c=0.4$; and $J=10^{-11}$~eV/\AA$^2$. Then
\begin{equation}
r_F=\frac{100}{4\times0.75}=33.3\ \text{\AA}^2,\qquad
r_N=\frac{10^4}{4\times10^{-4}}=2.5\times10^7\ \text{\AA}^2 .
\end{equation}
Without contact resistance $P_0=0.5\times1.33\times10^{-6}=6.7\times10^{-7}$. If N is replaced by a normal metal with $\sigma=4$~\AA$^{-1}$ and $\lambda=1000$~\AA, its spin resistance is 250~\AA$^2$ and $P_0=16.7/283.3=0.059$. With $r_c=0$, the same ferromagnet injects moderately well into the metal and hardly at all into the semiconductor. The value $6.7\times10^{-7}$ is an idealization. It holds only while $|P_c|r_c\ll P_Fr_F=17$~\AA$^2$, about $7\times10^{-16}\ \Omega\,\mathrm{m}^2$. An abrupt interface reflects part of the electrons even without a barrier, and in general differently for the two spins. A rough free-electron estimate for GaAs at this $\sigma_N$, with Fermi wave numbers of 1.1 and 0.42~\AA$^{-1}$ in F, gives $r_c$ of a few $10^6$~\AA$^2$ and $|P_J|$ of 0.03 to 0.04.

With the selective contact, (\ref{main}) and $\Delta_N=2r_NP_JJ$ give:
\begin{center}
\begin{tabular}{ccc}
$r_c/r_N$ & $P_J$ & $\Delta_N$ (eV)\\
0.01 & 0.0040 & $2.0\times10^{-6}$\\
0.1 & 0.036 & $1.8\times10^{-5}$\\
1 & 0.200 & $1.0\times10^{-4}$\\
10 & 0.364 & $1.8\times10^{-4}$
\end{tabular}
\end{center}
For $r_F\ll r_c\ll r_N$ the efficiency is nearly $P_cr_c/r_N$. It levels off towards 0.4 once $r_c$ exceeds $r_N$. Half of $P_c$ is reached at $r_c=2.5\times10^7$~\AA$^2$, which is $1.0\times10^{-9}\ \Omega\,\mathrm{m}^2$, and 90\% of $P_c$ at $2.25\times10^8$~\AA$^2$.

The row $r_c=r_N$ shows how the contact works. The ferromagnet has $\Delta_F=2\times33.3\times(0.5-0.2)\times10^{-11}=2\times10^{-10}$~eV, while N has $\Delta_N=10^{-4}$~eV. By (\ref{jump}) the difference across the contact is $2\times2.5\times10^7\times(0.2-0.4)\times10^{-11}=-10^{-4}$~eV. Practically the whole splitting arises in the contact.

\section{A nearly half-metallic source}

Equation (\ref{main}) offers another escape, since $r_F$ grows as $P_F\to1$. Put $P_F=1-\delta$ with $\delta\ll1$, so that $1-P_F^2\approx2\delta$ and $r_F\approx\lambda_F/(2\sigma_F\delta)$. With $r_c=0$, $P_J\approx r_F/(r_F+r_N)$ reaches one half when $r_F=r_N$, that is, at
\begin{equation}
\delta\approx\frac{\lambda_F}{2\sigma_Fr_N}=\frac{100}{2\times4\times2.5\times10^7}=5\times10^{-7}.
\end{equation}
The minority channel may carry at most a fraction $\delta/2\approx2.5\times10^{-7}$ of the conductivity. A contact with $P_c=0.4$ cannot reach one half, so the fair comparison is at $P_J=0.2$, which that contact gives at $r_c=r_N$. The half-metal route then needs $\delta\approx2\times10^{-6}$, a far harsher demand.

This estimate holds $\lambda_F$ fixed. If the flip coefficient $w$ is held fixed instead, (\ref{diff}) gives $\lambda_F^2=\sigma_F(1-P_F^2)/(4w)$. Then $r_F=1/\bigl(2\sqrt{w\sigma_F(1-P_F^2)}\bigr)$, which grows more slowly as $P_F\to1$. Since $\lambda_F$ shrinks at the same time, this form holds only while $\lambda_F$ stays much longer than the mean free path. With the $w$ of the example, $\lambda_F$ is down to 16~\AA\ at $\delta=0.01$, so the form cannot be followed to $r_F=r_N$.

\section{A semiconductor of finite length}

Let N end at $x=L$. Only the relation between $\Delta_N$ and $J_S$ changes, so it suffices to find the resistance that replaces $r_N$ in (\ref{main}). In N, $J_S=-\tfrac12\sigma_N\Delta'$.

If the far end is a perfect spin sink, $\Delta(L)=0$, and
\begin{equation}
\Delta=\Delta_N\frac{\sinh[(L-x)/\lambda_N]}{\sinh(L/\lambda_N)},\qquad
J_S(0^+)=\frac{\sigma_N\Delta_N}{2\lambda_N}\coth\frac{L}{\lambda_N}.
\end{equation}
Comparison with $J_S=\Delta_N/(2r)$ gives $r=r_N\tanh(L/\lambda_N)$.

If the far end passes charge but no spin current, $\Delta'(L)=0$. By (\ref{jump}) with $P_c=0$, this is the limit of a nonselective end contact to a normal metal, with a resistance much larger than $r_N\coth(L/\lambda_N)$. Then
\begin{equation}
\Delta=\Delta_N\frac{\cosh[(L-x)/\lambda_N]}{\cosh(L/\lambda_N)},\qquad
J_S(0^+)=\frac{\sigma_N\Delta_N}{2\lambda_N}\tanh\frac{L}{\lambda_N},
\end{equation}
and $r=r_N\coth(L/\lambda_N)$.

For $L\gg\lambda_N$ both return to $r_N$. For $L\ll\lambda_N$ they separate:
\begin{equation}
r_{\text{sink}}\to\frac{L}{\sigma_N},\qquad r_{\text{block}}\to\frac{\lambda_N^2}{\sigma_NL}.
\end{equation}
With a sink, the spins have only the ordinary resistance of the layer to cross. With a blocking end, all injected spin must relax inside the layer, and a short layer offers little room for that.

In the example with $L=1000$~\AA, so $L/\lambda_N=0.1$, the effective resistances are $2.5\times10^6$ and $2.5\times10^8$~\AA$^2$. The contact needed for half of $P_c$ has the same values, a factor of about 100 apart. A contact with $r_c=2.5\times10^7$~\AA$^2$ gives $P_J\approx0.4\times25/(25+2.5)=0.36$ with the sink, but $0.4\times2.5/(2.5+25)=0.036$ with the blocking end. When the semiconductor is short, whether a given contact resolves the mismatch thus depends also on what lies behind it.

\section{Where the result holds}

\emph{Weak field.} In a nondegenerate semiconductor a force $f$ on the electrons drags the spin density along. In a long layer, drift and diffusion currents of that density are in the ratio $f\lambda_N/k_BT$, by the Einstein relation between mobility and diffusion constant. Equation (\ref{laws}) with constant $\sigma_s$ omits this drift. In the example $f\lambda_N=Jr_N=2.5\times10^{-4}$~eV, about 1\% of $k_BT=0.026$~eV at 300~K. In the short layer with a blocking end, the diffusion current at the contact is smaller for the same spin density, by a factor of about $L/\lambda_N=0.1$, and the ratio there rises to about 10\%. With drift, $\Delta'(L)=0$ and a vanishing spin current at $L$ are no longer the same condition. At $r_c=2.5\times10^7$~\AA$^2$, drift raises $P_J$ by about 9\% if $\Delta'(L)=0$, because it carries spin out through the end, and by less than 0.1\% if the total spin current vanishes there.

\emph{Small splitting and bias.} Constant $\sigma_s$ also needs $\Delta_N\ll k_BT$. With the selective contact and a long semiconductor, $\Delta_N$ stays below $2r_NP_cJ=2\times10^{-4}$~eV. For the short layer with a blocking end, $r_N$ is replaced by $2.5\times10^8$~\AA$^2$ and this bound rises to $2\times10^{-3}$~eV, still well below $k_BT$. The $G_s$ must not change over the voltage across the contact, which at $r_c=10r_N$ is close to $J/G=0.84\times2.5\times10^8\times10^{-11}=2.1\times10^{-3}$~eV. A blocking end made from a nonselective contact is more demanding. For the short layer, a resistance of $2.5\times10^9$~\AA$^2$ brings the effective $r$ to 91\% of its blocking value, and at the $J$ of the example it drops 0.025~eV, about $k_BT$. That case needs a smaller current. A rectifying barrier driven far from zero bias is outside the derivation.

\emph{Neutral, diffusive layers.} A metal contact often depletes the semiconductor next to it. The depleted zone then belongs to the contact, and $L$ counts only the neutral part of N. At the $\sigma_N$ of the example, this zone is about 3000~\AA\ wide in GaAs and close to 1000~\AA\ in Si for barriers of 0.6 to 0.85~eV, and in GaAs the mean free path is close to 1000~\AA. The short layer above therefore illustrates the formulas and is not a device design. Thermionic emission over such a barrier gives a zero-bias resistance of roughly $10^{-3}$ to $10^{3}\ \Omega\,\mathrm{m}^2$, six or more orders of magnitude above the $10^{-9}\ \Omega\,\mathrm{m}^2$ of the example, so the barrier has to be thinned or lowered. In F, a free-electron estimate at the $\sigma_F$ of the example gives a majority-spin mean free path of 100 to 150~\AA, comparable with $\lambda_F$. The values that depend on $r_F$, namely $P_0$, $\Delta_F$ and $\delta$, are therefore estimates of the order of magnitude, while the table hardly depends on $r_F$.

\emph{No spin flips in the contact.} If the contact relaxes spin, for instance through localized states, $J_S$ is not continuous. The two expressions in (\ref{sides}) are then no longer equal, and (\ref{main}) does not apply.

Within these limits the algebra was tested by solving the channel and contact laws numerically as a resistor network. Over eight combinations of contact and layer, $P_J$ from the network and from (\ref{main}) differ by at most $3\times10^{-6}$ relative to the latter. For a layer with $r_N=2.5\times10^4$~\AA$^2$, the network also shows the harm done by a nonselective contact: $P_J$ falls from $6.7\times10^{-4}$ at $r_c=1$~\AA$^2$ to $3.3\times10^{-4}$ at $r_c=r_N$. The numerical output follows.

\section*{Computed results}
\begin{verbatim}
sigma_F = 4.0 1/A, P_F = 0.50, lam_F = 100 A
sigma_N = 4.0e-04 1/A, lam_N = 10000 A
contact polarization P_c = 0.40
current density J = 1.0e-11 eV/A^2
r_F = 33.33 A^2
r_N = 2.500e+07 A^2
r_F/r_N = 1.333e-06
P_0, semiconductor, no contact resistance = 6.667e-07
normal metal: sigma = 4.0 1/A, lam = 1000 A
normal metal: r = 250.0 A^2, P_0 = 0.0588
contact series: r_c/r_N, r_c (A^2), P_J, Delta_N (eV)
   0.001  2.50e+04  0.00040  2.001e-07
   0.010  2.50e+05  0.00396  1.981e-06
   0.100  2.50e+06  0.03636  1.818e-05
   1.000  2.50e+07  0.20000  1.000e-04
  10.000  2.50e+08  0.36364  1.818e-04
r_c for P_J = 0.20: 2.5000e+07 A^2
  the same in SI: 1.027e-09 ohm m^2
r_c for P_J = 0.36: 2.2500e+08 A^2
half metal, P_J = 0.5 without contact: 1-P_F = 5.000e-07
short layer L = 1000 A, L/lam_N = 0.10
  spin sink: effective r_N = 2.492e+06 A^2
  spin sink: r_c for half of P_c = 2.492e+06 A^2
  spin block: effective r_N = 2.508e+08 A^2
  spin block: r_c for half of P_c = 2.508e+08 A^2
kT at 300 K = 0.02585 eV
voltage drop over lam_N = 2.50e-04 eV
contact drop J/G at r_c = 10 r_N: 2.10e-03 eV
largest possible Delta_N = 2.00e-04 eV
nonselective contact, r_N = 2.50e+04 A^2 (network):
  P_J = 6.658e-04 at r_c = 1 A^2, 3.331e-04 at r_c = r_N
network decay lengths: F 100.000 A, metal 1000.00 A
largest relative deviation of P_J, network: 3.0e-06
\end{verbatim}
